# Piezoelectric stiffening of acoustic waves in zincblende GaAs

## What symmetry fixes

Zincblende has the point symmetry of a tetrahedron. Take $x,y,z$ along the cube edges, and let a strain $S_{ij}$ produce a polarisation $P_p=e_{pij}S_{ij}$, with repeated indices summed and $e_{pij}=e_{pji}$.

A half-turn about $x$ reverses $y$ and $z$, so a surviving component of $e$ must contain an even total number of $y$ and $z$ indices. The half-turns about $y$ and $z$ give the corresponding conditions. Together they require the numbers of $x$, $y$ and $z$ indices to have the same parity. Three indices are available, so each letter occurs once. The threefold rotations permute $x,y,z$ cyclically, and the symmetry in $ij$ supplies the remaining permutations. Hence

$$e_{pij}=e_{14}|\epsilon_{pij}|,$$

where $\epsilon_{pij}$ is the Levi-Civita symbol. With this convention $P_x=2e_{14}S_{yz}$, so $e_{14}$ multiplies the engineering shear $2S_{yz}$. Inversion would reverse $P$ but not $S$ and would force $e_{14}=0$; the tetrahedral group lacks it.

The same half-turns applied to the stiffness $c_{ijkl}$ require each letter to occur an even number of times. The threefold rotations, together with the symmetry $c_{ijkl}=c_{klij}$ that follows from the existence of an elastic energy, then leave three constants: $c_{11}=c_{xxxx}$, $c_{12}=c_{xxyy}$ and $c_{44}=c_{xyxy}$.

An electrostatic correction to the stiffness needs a strain to make polarisation and the resulting field to act back on the stress. It is therefore quadratic in $e_{14}$ and inverse in the permittivity $\varepsilon$. The combination $e_{14}^2/\varepsilon$ has units $(\mathrm{C/m^2})^2/(\mathrm{F/m})=\mathrm{J/m^3}=\mathrm{Pa}$, as a stiffness must. What remains is a dimensionless matrix, acting on the wave's polarisation, that depends only on the propagation direction $\mathbf n$.

Symmetry also selects the modes. A plane wave makes bound charge only through $P_n=\mathbf n\cdot\mathbf P$, since $\nabla\cdot\mathbf P$ differentiates along $\mathbf n$.

- **Along [100]**, a half-turn about $x$ reverses the shears $S_{xy},S_{xz}$ but not $P_x$, so they cannot produce $P_x$. A quarter-turn about $x$ followed by inversion, which belongs to the group, reverses $P_x$ but not $S_{xx}$. No mode makes bound charge.
- **Along [110]**, a half-turn about $z$ reverses $P_n$ and $S_{nz}$, but leaves $S_{nn}$ and the in-plane shear unchanged. Only the $z$-polarised wave can make bound charge.
- **Along [111]**, the threefold rotation leaves $P_n$ and $S_{nn}$ unchanged but rotates the two shears as a plane vector. Only the longitudinal wave can make bound charge.

The derivations below supply the magnitudes.

## First derivation: an electrostatic potential

Consider an unbounded insulating crystal with linear response. The constitutive equations are

$$T_{ij}=c_{ijkl}S_{kl}-e_{pij}E_p,\qquad D_p=\varepsilon E_p+e_{pij}S_{ij}.$$

Here $T$ is stress, $c$ is taken at constant electric field and entropy, and $\varepsilon$ at constant strain. Cubic symmetry makes $\varepsilon$ a scalar. The wavelength is long compared with the lattice spacing, and the frequency lies far below the optical phonons.

Let the displacement be $\mathbf u=\mathbf a\,e^{i(k\mathbf n\cdot\mathbf r-\omega t)}$, with $|\mathbf n|=1$ and $v=\omega/k$. Neglect magnetic induction, so $\mathbf E=-\nabla\phi$. With the common exponential removed,

$$E_p=-ikn_p\phi.$$

Because $e_{pij}$ is symmetric in $ij$, contraction with strain gives

$$e_{pij}S_{ij}=e_{pij}\partial_j u_i=ik\,e_{pij}n_ja_i.$$

Define $h_i=n_pe_{pij}n_j$. There is no free charge, so $\nabla\cdot\mathbf D=0$, or $n_pD_p=0$:

$$-ik\varepsilon\phi+ik\,\mathbf h\cdot\mathbf a=0
\quad\Longrightarrow\quad
\phi=\frac{\mathbf h\cdot\mathbf a}{\varepsilon}.$$

Now use $\rho\,\partial_t^2u_i=\partial_jT_{ij}$, where $\rho$ is the mass density. The elastic force density is $-k^2c_{ijkl}n_jn_la_k$. The electrical stress is $-e_{pij}E_p=ik\phi\,e_{pij}n_p$. Its divergence brings another factor $ikn_j$ and gives $-k^2h_i\phi$. Thus

$$-\rho\omega^2a_i=-k^2c_{ijkl}n_jn_la_k-k^2h_i\phi.$$

Substituting $\phi$ and dividing by $-k^2$ gives

$$\rho v^2a_i=\Gamma_{ik}a_k,\qquad
\Gamma_{ik}=\Gamma^{(0)}_{ik}+\frac{h_ih_k}{\varepsilon},\qquad
\Gamma^{(0)}_{ik}=c_{ijkl}n_jn_l.$$

The two factors of $h$ have separate origins: one measures the charge made by the displacement, the other the force exerted by the potential.

For zincblende, $h_x$ receives equal contributions from $(p,j)=(y,z)$ and $(z,y)$. Cyclic permutation gives

$$\mathbf h=2e_{14}(n_yn_z,\;n_zn_x,\;n_xn_y).$$

In $\Gamma^{(0)}_{xx}$ the surviving terms have $j=l$. In $\Gamma^{(0)}_{xy}$ they are $c_{xxyy}n_xn_y$ and $c_{xyyx}n_yn_x$. Therefore

$$\Gamma_{xx}=c_{11}n_x^2+c_{44}(n_y^2+n_z^2)+\frac{4e_{14}^2}{\varepsilon}n_y^2n_z^2,$$

$$\Gamma_{xy}=(c_{12}+c_{44})n_xn_y+\frac{4e_{14}^2}{\varepsilon}n_xn_yn_z^2.$$

The other entries follow by permuting the axes. This is the piezoelectrically stiffened Christoffel tensor.

### The three directions

For **[100]**, $\mathbf n=(1,0,0)$ and $\mathbf h=0$. The tensor is diagonal, with

$$\rho v_L^2=c_{11},\qquad \rho v_T^2=c_{44}\quad\text{(twice)}.$$

The crystal is still piezoelectric for this direction. A $y$-polarised shear creates $P_z$, for example, but $P_z$ varies only along $x$ and has no divergence. There is polarisation without bound charge.

For **[110]**, $\mathbf n=(1,1,0)/\sqrt2$, so $\mathbf h=e_{14}\hat{\mathbf z}$ and

$$\Gamma=\begin{pmatrix}
\frac{c_{11}+c_{44}}2&\frac{c_{12}+c_{44}}2&0\\
\frac{c_{12}+c_{44}}2&\frac{c_{11}+c_{44}}2&0\\
0&0&c_{44}+e_{14}^2/\varepsilon
\end{pmatrix}.$$

Adding and subtracting the first two entries of the top row gives the eigenvalues for polarisations $(1,1,0)$ and $(1,-1,0)$:

$$\rho v_L^2=\frac{c_{11}+c_{12}+2c_{44}}2,\qquad
\rho v_{T,\mathrm{in\,plane}}^2=\frac{c_{11}-c_{12}}2.$$

The remaining wave is polarised along $z$ and is stiffened:

$$\rho v_{T,z}^2=c_{44}+\frac{e_{14}^2}{\varepsilon}.$$

For **[111]**, $\mathbf n=(1,1,1)/\sqrt3$. Each component of $\mathbf h$ is $2e_{14}/3$, hence $\mathbf h=(2e_{14}/\sqrt3)\mathbf n$. All diagonal entries of $\Gamma^{(0)}$ are $d=(c_{11}+2c_{44})/3$, and all off-diagonal entries are $f=(c_{12}+c_{44})/3$. The longitudinal vector has elastic eigenvalue $d+2f$; any transverse vector has components summing to zero and eigenvalue $d-f$. The added matrix is $(4e_{14}^2/3\varepsilon)n_in_k$, which acts on the longitudinal vector alone. Thus

$$\rho v_L^2=\frac{c_{11}+2c_{12}+4c_{44}}3+\frac{4e_{14}^2}{3\varepsilon},$$

$$\rho v_T^2=\frac{c_{11}-c_{12}+c_{44}}3\quad\text{(twice)}.$$

### Other directions

For any real $\mathbf a$, the added quadratic form is $(\mathbf h\cdot\mathbf a)^2/\varepsilon\ge0$. Each ordered eigenvalue of a symmetric matrix is a minimum, over subspaces of fixed dimension, of the largest quadratic form for unit vectors in that subspace. Adding a non-negative form cannot lower it. Within the electrostatic model, no ordered wave speed falls.

The sum of the three increases in $\rho v^2$ is the trace $|\mathbf h|^2/\varepsilon$. Put $s_i=n_i^2$, so $\sum_i s_i=1$. Then

$$|\mathbf h|^2=4e_{14}^2(s_xs_y+s_ys_z+s_zs_x)
=2e_{14}^2\left(1-\sum_i s_i^2\right).$$

Since $\sum_i s_i^2\ge1/3$, the largest value is $4e_{14}^2/3$, reached along the $\langle111\rangle$ directions. The trace vanishes only if two direction cosines vanish. The cube axes are therefore the only directions for which all three modes are unstiffened.

## Second derivation: Maxwell's equations without a potential

Now retain magnetic induction and do not assume that $\mathbf E$ is a gradient. In a non-magnetic insulator, Faraday's and Ampère's laws combine into

$$\nabla\times(\nabla\times\mathbf E)=-\mu_0\partial_t^2\mathbf D.$$

For the plane wave, with $\Pi_{ij}=\delta_{ij}-n_in_j$ the projector perpendicular to $\mathbf n$, this becomes

$$k^2\Pi\mathbf E=\mu_0\omega^2\mathbf D.$$

Define the matrix $B_{pi}=e_{pij}n_j$, which here is symmetric:

$$B=e_{14}\begin{pmatrix}0&n_z&n_y\\n_z&0&n_x\\n_y&n_x&0\end{pmatrix},
\qquad B\mathbf n=\mathbf h.$$

Then $\mathbf D=\varepsilon\mathbf E+ikB\mathbf a$, and the equation of motion is

$$\rho\omega^2\mathbf a=k^2\Gamma^{(0)}\mathbf a+ikB\mathbf E.$$

Split the field into $\mathbf E=E_L\mathbf n+\mathbf E_T$. Projecting the Maxwell equation on $\mathbf n$ makes its left side zero. For $\omega\ne0$,

$$\varepsilon E_L+ik\,\mathbf h\cdot\mathbf a=0
\quad\Longrightarrow\quad
E_L=-\frac{ik}{\varepsilon}\mathbf h\cdot\mathbf a.$$

The perpendicular projection gives

$$k^2\mathbf E_T=\mu_0\omega^2(\varepsilon\mathbf E_T+ik\Pi B\mathbf a).$$

Dividing by $k^2$, collecting $\mathbf E_T$ and using $v=\omega/k$,

$$\mathbf E_T=\frac{ik\mu_0v^2}{1-\mu_0\varepsilon v^2}\,\Pi B\mathbf a.$$

Insert both fields into the equation of motion. The longitudinal part contributes $(ik)(-ik)=+k^2$; the transverse part contributes $(ik)(ik)=-k^2$. Hence

$$\rho v^2\mathbf a=
\left[\Gamma^{(0)}+\frac{\mathbf h\mathbf h^{\mathsf T}}{\varepsilon}
-\frac{\mu_0v^2}{1-\mu_0\varepsilon v^2}B\Pi B\right]\mathbf a.$$

The first two terms are the earlier tensor. The third is the electromagnetic correction, and it lowers the stiffness because acoustic waves have $\mu_0\varepsilon v^2\ll1$.

Its size can be bounded. The matrix $B/e_{14}$ has zero trace, and its squared entries sum to 2. If one eigenvalue is $\lambda$, the other two sum to $-\lambda$ and their squares sum to at least $\lambda^2/2$. Thus $3\lambda^2/2\le2$, or $\lambda^2\le4/3$. Compared with $e_{14}^2/\varepsilon$, the correction is at most $(4/3)\mu_0\varepsilon v^2/(1-\mu_0\varepsilon v^2)$. Dropping it gives

$$\Gamma=\Gamma^{(0)}+\frac{\mathbf h\mathbf h^{\mathsf T}}{\varepsilon}.$$

For [100], $B\Pi B=e_{14}^2\,\mathrm{diag}(0,1,1)$, so both shear waves obey

$$\rho v^2=c_{44}-\frac{e_{14}^2\mu_0v^2}{1-\mu_0\varepsilon v^2}.$$

The statement that [100] waves are unstiffened remains true, but their shear stiffness is minutely reduced. For the $z$-polarised [110] wave, $B\hat{\mathbf z}=e_{14}\mathbf n$, which $\Pi$ removes. That mode has no retardation correction in this model.

## What the two derivations assume

Both use linear local response, a bulk plane wave and no free carriers. The first also sets $\nabla\times\mathbf E=0$. The second does not, and so it shows what that assumption discards: the field driven by transverse polarisation. The relative size of this field's effect depends on $v$, not separately on frequency, as long as the material constants are independent of frequency.

The choice of $\varepsilon$ is common to both. If stress rather than strain were held at zero, a field along $x$ would produce engineering shear $\gamma=e_{14}E/c_{44}$, and $D=(\varepsilon+e_{14}^2/c_{44})E$. Using this larger permittivity would count the elastic response twice.

### When carriers are present

Free carriers break an assumption shared by both derivations. For one carrier type with conductivity $\sigma$ and diffusivity $D_c$, the current is $\mathbf J=-\sigma\nabla\phi-D_c\nabla\rho_f$, where $\rho_f$ is the free-charge perturbation. Charge conservation gives

$$-i\omega\rho_f=-\sigma k^2\phi-D_ck^2\rho_f
\quad\Longrightarrow\quad
\rho_f=-\frac{\sigma k^2\phi}{D_ck^2-i\omega}.$$

The bound charge is $-\nabla\cdot\mathbf P=k^2\mathbf h\cdot\mathbf a$. Gauss's law, $\varepsilon k^2\phi=k^2\mathbf h\cdot\mathbf a+\rho_f$, then yields

$$\phi=\frac{\mathbf h\cdot\mathbf a}{\varepsilon}F,\qquad
F=\frac1{1+\omega_c/(D_ck^2-i\omega)},\qquad
\omega_c=\frac\sigma\varepsilon.$$

The stiffening term is multiplied by $F$. When $\omega_c\to0$, $F\to1$ and the insulating result returns. When $\omega_c$ greatly exceeds $D_ck^2$ and $\omega$, carriers neutralise the bound charge and $F\to0$. The real part of $F$ is the fraction of the stiffness increase that remains; its imaginary part describes loss.

## A 1 GHz wave in a GaAs wafer

Take a semi-insulating wafer 0.5 mm thick at 300 K, cut so that its faces are normal to the wave direction considered. As model inputs, chosen to be roughly right for GaAs, adopt $c_{11}=119$, $c_{12}=54$ and $c_{44}=59.5$ GPa, $\rho=5320\ \mathrm{kg/m^3}$, $e_{14}=-0.16\ \mathrm{C/m^2}$ ($-16\ \mathrm{\mu C/cm^2}$) and relative permittivity 12.9. The sign of $e_{14}$ does not affect the speeds.

For the $z$-polarised [110] wave,

$$\frac{e_{14}^2}{\varepsilon}=
\frac{(0.16)^2}{12.9\times8.854\times10^{-12}}\ \mathrm{Pa}
=0.224\ \mathrm{GPa}.$$

Define $K^2$ as the increase divided by the unstiffened stiffness. Here $K^2=0.224/59.5=0.0038$. The speed is multiplied by $\sqrt{1+K^2}$ and rises from 3344.3 to 3350.6 m/s, a gain of 6.3 m/s. The transit time falls from 149.51 to 149.23 ns. The difference of 0.28 ns is 0.28 of a cycle at 1 GHz. These digits resolve a difference between two model calculations; the rough inputs do not fix the absolute speeds so finely.

For the longitudinal [111] wave, the unstiffened value is $(119+108+238)/3=155$ GPa. The increase is $(4/3)(0.224)=0.299$ GPa, so $K^2=0.0019$. The absolute increase is larger than for the [110] shear, but the elastic stiffness is larger by a greater factor. The speed rises from 5397.7 to 5402.9 m/s.

Choose an engineering shear amplitude $\gamma=10^{-5}$ for the [110] wave. Its field amplitude is $|e_{14}|\gamma/\varepsilon=1.4\times10^{-4}$ MV/cm, and its intensity is $1.0\ \mathrm{W/cm^2}$. The field is $3.5\times10^{-4}$ of a rough breakdown field of 0.4 MV/cm. Elastic nonlinearity of roughly ten times the strain would change a stiffness by a fraction $10^{-4}$, about 3% of $K^2$. For this shear even that change, linear in the strain, vanishes: a half-turn about $z$ reverses the strain but must leave the elastic energy unchanged.

### The neglected effects

For [100] shear, solving the coupled elastic and Maxwell equations gives a fractional stiffness change of $-6.0\times10^{-12}$. This agrees with the leading estimate $-K^2\mu_0\varepsilon v^2$, where $K^2=e_{14}^2/(\varepsilon c_{44})$ is the value found for the [110] shear. Dispersion is also small: a simple-chain estimate lowers the speed by a fraction $5\times10^{-8}$ if the cube edge $a=0.565$ nm is taken as the spacing (and by $6\times10^{-9}$ with the spacing $a/(2\sqrt2)$ of the planes normal to [110]), and the squared ratio of the wave frequency to a rough 8 THz optical-phonon frequency is $1.6\times10^{-8}$.

Heat matters more. At constant strain, warming by $\theta$ changes the normal stress by $-\beta\theta$, where $\beta=\alpha(c_{11}+2c_{12})$ and $\alpha$ is the linear expansion coefficient. For longitudinal strain $S$, constant entropy requires $\beta S+\rho C\theta/T=0$, with $C$ the specific heat per mass at constant strain. Thus $\theta=-T\beta S/(\rho C)$, and the stiffness gains

$$\Delta c=\frac{T\alpha^2(c_{11}+2c_{12})^2}{\rho C}.$$

With rough values $\alpha=6\times10^{-6}\ \mathrm{K^{-1}}$ and $C=330\ \mathrm{J/(kg\,K)}$, this is about 0.3 GPa, comparable with the [111] piezoelectric increase. For that wave, isothermal constants would therefore introduce an error about as large as the effect sought. Adiabatic constants suit this wave: for a rough thermal diffusivity $D_{th}=0.25\ \mathrm{cm^2/s}$, the heat-flow ratio $\omega D_{th}/v^2$ is 0.005. The [110] shear has no volume change and no such correction.

In real wafers, doping, temperature and the accuracy of the cut all matter. A rough semi-insulating resistivity of $10^7\ \Omega\,$cm gives $\omega_c=8.8\times10^4\ \mathrm{s^{-1}}$, and in linear response carriers remove about $1.4\times10^{-6}$ of the [110] stiffening. Only the order of magnitude is firm. At the chosen amplitude the wave's potential energy for a carrier is $0.29\,k_BT$, which lowers the figure by about 1%, and at fixed resistivity a mobility of $5000\ \mathrm{cm^2/Vs}$ in place of the value below would raise it to $1.9\times10^{-6}$. For a doped wafer with $10^{16}\ \mathrm{cm^{-3}}$ carriers and a rough mobility of $7000\ \mathrm{cm^2/Vs}$, $\omega_c=9.8\times10^{12}\ \mathrm{s^{-1}}$ while the Einstein relation, $D_c=k_BT/e$ times the mobility with $e$ the elementary charge, gives $D_ck^2=6.4\times10^{10}\ \mathrm{s^{-1}}$ (the value also used in the semi-insulating estimate). Only 0.6% of the stiffening remains, reducing the 6.3 m/s gain to about 0.04 m/s. Drift-diffusion assumes that $k$ times the carrier free path is small; here it is 0.23. The surviving fraction is nevertheless insensitive to this, because $\omega$ is only a tenth of $D_ck^2$: the carriers stay close to equilibrium with the potential, and $F\approx D_ck^2/\omega_c$, in which the mobility cancels. Temperature also matters: if $c_{44}$ falls by a rough $10^{-4}$ per kelvin, warming by 38 K offsets the [110] increase, with the other parameters held fixed. So does the cut: with these inputs, tilting the wave direction from [110] towards $z$ by 1° lowers the shear stiffness by a fraction $5\times10^{-4}$, about an eighth of $K^2$, and a tilt of 3° outweighs the piezoelectric increase. Finally, the increase varies as $e_{14}^2$, so a 10% larger $|e_{14}|$ would raise it by 21%. The numerical output lists the remaining inputs and mode stiffnesses.

## Table of computed values

```
c11, c12, c44 (rough): 119.0, 54.0, 59.5 GPa
density (rough): 5320 kg/m^3
e14 (rough): -0.16 C/m^2 = -16 uC/cm2
relative permittivity (rough): 12.9
frequency: 1.0 GHz; wafer: 0.5 mm
temperature: 300 K
[100] L and T stiffness: 119.000, 59.500 GPa
[100] L and T speed: 4729.5, 3344.3 m/s
[110] z-shear stiffness increase: 0.2241 GPa
[110] z-shear stiffened: 59.7241 GPa
[110] z-shear K^2: 0.00377
[110] z-shear speed bare, stiffened: 3344.28, 3350.57 m/s
[110] z-shear speed gain: 6.29 m/s
[110] L and in-plane T stiffness: 146.00, 32.50 GPa
[111] L bare stiffness: 155.0000 GPa
[111] L stiffness increase: 0.2988 GPa
[111] L stiffened: 155.2988 GPa
[111] L K^2: 0.00193
[111] L speed bare, stiffened: 5397.72, 5402.92 m/s
[111] L speed gain: 5.20 m/s
[111] T stiffness: 41.50 GPa
[110] transit bare, stiffened: 149.509, 149.228 ns
[111] transit bare, stiffened: 92.632, 92.543 ns
[110] z-shear wavelength: 3.351 um
chosen engineering shear amplitude: 1.0e-05
wave field amplitude: 1.401e-04 MV/cm
wave intensity: 1.001 W/cm2
breakdown field (rough): 0.40 MV/cm
wave field / breakdown field: 3.50e-04
[100] T fractional Maxwell change of stiffness: -6.047e-12
its fractional shift, 40 to 60 digits: 0.0e+00
semi-insulating resistivity (rough): 1.0e+07 ohm cm
semi-insulating relaxation rate: 8.76e+04 1/s
fraction of stiffening lost, semi-insulating: 1.36e-06
doped case density: 1.0e+16 cm^-3
mobility (rough): 7000 cm2/Vs
carrier diffusivity: 181.0 cm2/s
doped relaxation rate: 9.82e+12 1/s
diffusion rate D k^2: 6.36e+10 1/s; omega: 6.28e+09 1/s
fraction of stiffening left, doped: 0.0064
k times carrier free path (m*=0.067 m_e): 0.226
c44 temperature drift (rough): -1.0e-04 per K
warming that cancels [110] stiffening: 37.7 K
thermal expansion (rough): 6.0e-06 1/K
specific heat (rough): 330 J/(kg K)
adiabatic minus isothermal L stiffness: 0.3170 GPa
thermal diffusivity (rough): 0.25 cm2/s
[111] L heat-flow ratio omega D_th/v^2: 5.38e-03
lattice constant (rough): 0.565 nm
simple-chain fractional slowing: 4.68e-08
optical phonon frequency (rough): 8.0 THz
(frequency/optical frequency)^2: 1.56e-08
elastic nonlinearity, 10 x strain (rough): 1.0e-04
largest sampled |h|^2/e14^2: 1.33333
```
